# Equal four- and five-phonon weights in tunnelling from a defect: a program that tests the result

```python
"""Phonon weights of a defect that loses an electron by tunnelling.

Result under test: at zero temperature, with linear coupling to a harmonic
mode of unchanged frequency, the squared overlap of the initial vibrational
ground state with the final n-phonon state is
    W_n = exp(-S) S**n / n!,
so S = 5 gives W_0 = 0.0067 and W_4 = W_5.
W_n is the chance of leaving n phonons only if the electronic factor is the
same for every n. In tunnelling the barrier factor falls with n, so the rate
shares of the channels differ from W_n.
S: Huang-Rhys factor = M omega q0**2 / (2 hbar); q0: shift of rest position.
Oscillator energies are in units of hbar omega, lengths in sqrt(hbar/(M omega)).
Barrier energies are in eV, lengths in nm, fields in V/nm.
The depth of the outgoing electron below the local band edge is
E_T + n hbar omega, with E_T the zero-phonon ionization energy.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

S = 5.0


def poisson(s, count):
    return np.array([math.exp(-s) * s**n / math.factorial(n)
                     for n in range(count)])


def overlap_table(s, size):
    """Squared overlaps [initial m, final k] by diagonalization."""
    diagonal = np.arange(size) + 0.5 + s
    off_diagonal = -math.sqrt(s) * np.sqrt(np.arange(1, size))
    energies, vectors = eigh_tridiagonal(diagonal, off_diagonal)
    return energies, vectors**2


def oscillator_functions(x, count):
    """Normalized oscillator eigenfunctions on the points x."""
    f = np.zeros((count, x.size))
    f[0] = math.pi**-0.25 * np.exp(-x**2 / 2)
    f[1] = math.sqrt(2) * x * f[0]
    for n in range(1, count - 1):
        f[n + 1] = (math.sqrt(2 / (n + 1)) * x * f[n]
                    - math.sqrt(n / (n + 1)) * f[n - 1])
    return f


def amplitudes(s, frequency_ratio=1.0, count=60):
    """Signed overlaps of the initial ground state with final states."""
    x = np.linspace(-16, 22, 7601)
    shift = math.sqrt(2 * s)
    initial = math.pi**-0.25 * np.exp(-x**2 / 2)
    final = frequency_ratio**0.25 * oscillator_functions(
        math.sqrt(frequency_ratio) * (x - shift), count)
    return final @ initial * (x[1] - x[0])


# ---- zero-temperature weights: two independent computations ----
levels, table = overlap_table(S, 420)
W = table[0]
law = poisson(S, 40)
assert np.allclose(levels[:20], np.arange(20) + 0.5, atol=1e-9)
assert np.allclose(W[:40], law, atol=1e-12)
c = amplitudes(S)
assert np.allclose(c[:40]**2, law, atol=1e-10)
n_values = np.arange(30)
assert np.allclose(np.sqrt(n_values + 1) * c[1:31],
                   -math.sqrt(S) * c[:30], atol=1e-9)
assert round(W[0], 4) == 0.0067
assert abs(W[4] - W[5]) < 1e-12
assert max(np.delete(W, [4, 5])) < W[4] - 0.01
mean_phonons = float(np.arange(W.size) @ W)
assert abs(mean_phonons - S) < 1e-9

# noninteger S has no tie; a different S shifts the ratio
W_noninteger = overlap_table(4.6, 150)[1][0]
assert np.allclose(W_noninteger[:30], poisson(4.6, 30), atol=1e-12)
assert W_noninteger[4] > W_noninteger[5] + 0.005
W_six = overlap_table(6.0, 150)[1][0]

# two modes: distribution of the total phonon number
mode_a = overlap_table(3.2, 150)[1][0]
mode_b = overlap_table(1.8, 150)[1][0]
assert np.allclose(np.convolve(mode_a, mode_b)[:40], law, atol=1e-12)

# frequency changed on ionization, same displacement
W_soft = amplitudes(S, 0.9)**2
W_hard = amplitudes(S, 1.1)**2
assert abs(W_soft.sum() - 1) < 1e-8 and abs(W_hard.sum() - 1) < 1e-8

# ---- tunnelling example: rough values for a deep donor in GaAs ----
phonon = 0.020           # eV
E_T = 0.80               # eV
mass_ratio = 0.067
field_MV_cm = 0.3
gap = 1.52               # eV
permittivity = 13.0
field = field_MV_cm * 1e6 * 1e2 * 1e-9      # V/nm
root_2m = (math.sqrt(2 * mass_ratio * const.m_e * const.e)
           / const.hbar * 1e-9)             # 1/(nm sqrt(eV))
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9 / permittivity


def triangle_exponent(depth):
    return 4 * root_2m * max(depth, 0.0)**1.5 / (3 * field)


def barrier_exponent(depth, band_gap=math.inf, attraction=0.0):
    """Twice the integral of the decay constant between turning points."""
    root = math.sqrt(depth**2 - 4 * field * attraction)
    middle, half = depth / (2 * field), root / (2 * field)

    def integrand(t):
        x = middle + half * math.sin(t)
        u = depth - field * x
        if attraction:
            u -= attraction / x
        return math.sqrt(max(u * (1 - u / band_gap), 0)) * half * math.cos(t)
    return 2 * root_2m * quad(integrand, -math.pi / 2, math.pi / 2,
                              epsabs=1e-10, epsrel=1e-9, limit=200)[0]


channels = np.arange(31)
depths = E_T + channels * phonon
G_simple = np.array([triangle_exponent(d) for d in depths])
G_integral = np.array([barrier_exponent(d) for d in depths])
assert np.allclose(G_simple, G_integral, rtol=1e-6)
G_two_band = np.array([barrier_exponent(d, gap) for d in depths])
G_coulomb = np.array([barrier_exponent(d, gap, coulomb) for d in depths])
kappa_mid = root_2m * math.sqrt(E_T + 4.5 * phonon)
ratio_54 = math.exp(G_integral[4] - G_integral[5])
ratio_estimate = math.exp(-2 * kappa_mid * phonon / field)
assert abs(ratio_estimate / ratio_54 - 1) < 1e-3


def shares(exponents):
    rates = W[:31] * np.exp(-(exponents - exponents[0]))
    return rates / rates.sum()


# ---- finite lattice temperature: explicit thermal sum ----
def thermal_weights(temperature, initial_count=200, final_count=300):
    """Weights of net emitted phonon number p, and the p values."""
    x = math.exp(-phonon * const.e / (const.k * temperature))
    m = np.arange(initial_count)
    k = np.arange(final_count)
    joint = ((1 - x) * x**m)[:, None] * table[:initial_count, :final_count]
    net = k[None, :] - m[:, None]
    weights = np.bincount((net + initial_count).ravel(), joint.ravel())
    return np.arange(weights.size) - initial_count, weights, x / (1 - x)


def rate_gain(temperature, initial_count=200):
    """Total tunnelling rate relative to zero temperature."""
    p, weights, _ = thermal_weights(temperature, initial_count)
    G = np.array([triangle_exponent(E_T + j * phonon) for j in p])
    cold = W[:31] @ np.exp(G_simple[0] - G_simple)
    return float(weights @ np.exp(G_simple[0] - G) / cold)


thermal = {}
for T in (77, 300):
    p, weights, occupation = thermal_weights(T)
    mean = p @ weights
    variance = (p - mean)**2 @ weights
    assert abs(weights.sum() - 1) < 1e-9
    assert abs(mean - S) < 1e-7
    assert abs(variance - S * (2 * occupation + 1)) < 1e-6
    gain = rate_gain(T)
    assert abs(rate_gain(T, 140) / gain - 1) < 1e-6
    pick = {j: weights[np.where(p == j)[0][0]] for j in (0, 4, 5)}
    thermal[T] = (occupation, pick, gain)

# ---- printed numbers ----
print(f"Huang-Rhys factor S = {S:.1f}")
for n in range(9):
    print(f"weight W_{n} (diagonalization) = {W[n]:.6f}")
print(f"W_5 / W_4 = {W[5] / W[4]:.10f}")
print(f"mean phonon number over the weights W_n = {mean_phonons:.6f}")
print(f"S = 4.6: W_4 = {W_noninteger[4]:.4f}, W_5 = {W_noninteger[5]:.4f}")
print(f"S = 6: W_0 = {W_six[0]:.5f}, W_5/W_4 = {W_six[5] / W_six[4]:.4f}")
for name, w in (("0.9", W_soft), ("1.1", W_hard)):
    print(f"final/initial frequency {name}: W_0 = {w[0]:.5f}, "
          f"W_4 = {w[4]:.4f}, W_5 = {w[5]:.4f}")
print(f"phonon energy = {phonon:.3f} eV")
print(f"relaxation energy = {S * phonon:.3f} eV")
print(f"zero-phonon ionization energy = {E_T:.2f} eV")
print(f"effective mass = {mass_ratio:.3f} electron masses")
print(f"field = {field_MV_cm:.2f} MV/cm = {field:.3f} V/nm")
print(f"gap = {gap:.2f} eV, dielectric constant = {permittivity:.0f}")
print(f"zero-phonon tunnelling distance = {E_T / field:.1f} nm")
print(f"depths D_4, D_5 = {depths[4]:.2f}, {depths[5]:.2f} eV")
print(f"decay constant at middle depth = {kappa_mid:.3f} 1/nm")
print(f"rate ratio 5 to 4, short estimate = {ratio_estimate:.4f}")
for name, G in (("one-band", G_simple), ("two-band", G_two_band),
                ("two-band + Coulomb", G_coulomb)):
    part = shares(G)
    print(f"{name}: exponents G_0, G_4, G_5 = "
          f"{G[0]:.2f}, {G[4]:.2f}, {G[5]:.2f}")
    print(f"{name}: rate ratio 5 to 4 = {math.exp(G[4] - G[5]):.4f}")
    print(f"{name}: rate shares n=0,1,4,5 = {part[0]:.4f}, "
          f"{part[1]:.4f}, {part[4]:.5f}, {part[5]:.6f}")
for T, (occupation, pick, gain) in thermal.items():
    print(f"{T} K: mean thermal phonon number = {occupation:.4f}")
    print(f"{T} K: net weights p=0,4,5 = {pick[0]:.5f}, "
          f"{pick[4]:.5f}, {pick[5]:.5f}")
    print(f"{T} K: one-band rate / zero-temperature rate = {gain:.3g}")
print(f"Coulomb barrier lowering = "
      f"{2 * math.sqrt(coulomb * field):.3f} eV")
print(f"band-to-band exponent = {barrier_exponent(gap, gap):.1f}")
print(f"distance to gain the gap energy = {gap / field:.1f} nm")
print("every check passed")
```

Output:

```
Huang-Rhys factor S = 5.0
weight W_0 (diagonalization) = 0.006738
weight W_1 (diagonalization) = 0.033690
weight W_2 (diagonalization) = 0.084224
weight W_3 (diagonalization) = 0.140374
weight W_4 (diagonalization) = 0.175467
weight W_5 (diagonalization) = 0.175467
weight W_6 (diagonalization) = 0.146223
weight W_7 (diagonalization) = 0.104445
weight W_8 (diagonalization) = 0.065278
W_5 / W_4 = 1.0000000000
mean phonon number over the weights W_n = 5.000000
S = 4.6: W_4 = 0.1875, W_5 = 0.1725
S = 6: W_0 = 0.00248, W_5/W_4 = 1.2000
final/initial frequency 0.9: W_0 = 0.00875, W_4 = 0.1979, W_5 = 0.1805
final/initial frequency 1.1: W_0 = 0.00530, W_4 = 0.1531, W_5 = 0.1643
phonon energy = 0.020 eV
relaxation energy = 0.100 eV
zero-phonon ionization energy = 0.80 eV
effective mass = 0.067 electron masses
field = 0.30 MV/cm = 0.030 V/nm
gap = 1.52 eV, dielectric constant = 13
zero-phonon tunnelling distance = 26.7 nm
depths D_4, D_5 = 0.88, 0.90 eV
decay constant at middle depth = 1.251 1/nm
rate ratio 5 to 4, short estimate = 0.1886
one-band: exponents G_0, G_4, G_5 = 42.17, 48.65, 50.32
one-band: rate ratio 5 to 4 = 0.1886
one-band: rate shares n=0,1,4,5 = 0.3648, 0.3714, 0.01455, 0.002744
two-band: exponents G_0, G_4, G_5 = 34.71, 39.04, 40.12
two-band: rate ratio 5 to 4 = 0.3417
two-band: rate shares n=0,1,4,5 = 0.1847, 0.3112, 0.06311, 0.021564
two-band + Coulomb: exponents G_0, G_4, G_5 = 34.03, 38.51, 39.61
two-band + Coulomb: rate ratio 5 to 4 = 0.3297
two-band + Coulomb: rate shares n=0,1,4,5 = 0.1958, 0.3186, 0.05810, 0.019152
77 K: mean thermal phonon number = 0.0516
77 K: net weights p=0,4,5 = 0.01163, 0.16703, 0.16827
77 K: one-band rate / zero-temperature rate = 2.2
300 K: mean thermal phonon number = 0.8564
300 K: net weights p=0,4,5 = 0.04368, 0.10655, 0.10910
300 K: one-band rate / zero-temperature rate = 3.2e+04
Coulomb barrier lowering = 0.115 eV
band-to-band exponent = 65.1
distance to gain the gap energy = 50.7 nm
every check passed
```
